# Three-halves-power absorption onset at a parity-forbidden direct gap

## Definitions and conventions

Hartree atomic units are used in the derivation. The complex permittivity is \(\varepsilon=\varepsilon_1+i\varepsilon_2=1+4\pi\chi\), with \(\chi\) the susceptibility. The photon energy is \(\omega\), the direct gap is \(E_g\), and the excess photon energy is \(\Delta=\omega-E_g\).

The crystal has volume \(V\), a filled valence band \(v\) and an empty conduction band \(c\). Their extrema lie at the same wavevector \(\mathbf k_0\), from which \(\mathbf k\) is measured. Both edges are nondegenerate apart from spin, and spin–orbit coupling is neglected. Along the principal axes of the interband energy,

\[
E_c(\mathbf k)-E_v(\mathbf k)=E_g+\sum_{i=1}^{3}\frac{k_i^2}{2\mu_i},\qquad \mu_i>0 .
\]

For light polarized along the real unit vector \(\mathbf e\), the momentum matrix element near the edge is

\[
\mathbf e\cdot\mathbf p_{cv}(\mathbf k)=\mathbf w\cdot\mathbf k+\text{higher orders},\qquad \mathbf w\neq0 .
\]

The slope \(\mathbf w\) may be complex. For independent electrons and vertical transitions, the leading result for \(\Delta>0\) is

\[
\boxed{\;\varepsilon_2(\omega)=\frac{4}{3\omega^2}\sqrt{\mu_1\mu_2\mu_3}\,\Big(\sum_i\mu_i|w_i|^2\Big)(2\Delta)^{3/2}\;}
\]

and \(\varepsilon_2=0\) for \(\Delta<0\). The three-halves power belongs to \(\omega^2\varepsilon_2\). It describes \(\varepsilon_2\) itself when \(\Delta\ll E_g\), where \(\omega^{-2}\) is nearly constant.

## From absorbed power to a sum over transitions

Let the macroscopic field be \(\mathbf F=-d\mathbf a/dt\) with \(\mathbf a=a_0\mathbf e\cos\omega t\). For an electron of charge \(-1\) in a local potential, the kinetic energy becomes \((\mathbf p+\mathbf a)^2/2\). The term linear in the field is

\[
H'=\mathbf a\cdot\mathbf p=\frac{a_0}{2}\,\mathbf e\cdot\mathbf p\,(e^{-i\omega t}+e^{i\omega t}).
\]

The term \(a^2/2\) is uniform in space and causes no interband transition. Absorption comes from \(e^{-i\omega t}\). The golden rule gives a rate \(2\pi(a_0/2)^2|\mathbf e\cdot\mathbf p_{cv}|^2\delta(E_c-E_v-\omega)\) for each \(\mathbf k\) and spin. Each event absorbs energy \(\omega\), so with two spins the power per volume is

\[
W=\frac{\pi\omega a_0^2}{V}\sum_{\mathbf k}|\mathbf e\cdot\mathbf p_{cv}|^2\,\delta(E_c-E_v-\omega).
\]

The macroscopic expression for the same power is \(\tfrac12\omega\,\mathrm{Im}\chi\,F_0^2\). Here \(F_0=\omega a_0\) and \(\mathrm{Im}\chi=\varepsilon_2/4\pi\), hence \(W=\omega^3a_0^2\varepsilon_2/8\pi\). Equating the two,

\[
\varepsilon_2=\frac{4\pi^2}{\omega^2}\,\frac{2}{V}\sum_{\mathbf k}|\mathbf e\cdot\mathbf p_{cv}|^2\,\delta(E_c-E_v-\omega).
\]

If the Hamiltonian contains a nonlocal potential, \(\mathbf p\) must be replaced by the velocity operator.

The prefactor can be checked by the sum rule \(\int_0^\infty\omega\varepsilon_2\,d\omega=2\pi^2n\), where \(n\) is the electron density. For one filled band, second-order perturbation theory in \(\mathbf k\) gives \(\sum_c2|p_{x,cv}|^2/\omega_{cv}=1-\partial^2E_v/\partial k_x^2\). If the band is separated from all others at every wavevector, \(E_v\) is smooth and periodic, and the last term averages to zero over the Brillouin zone. The integral is then \(4\pi^2(2/V)\sum_{\mathbf k}\tfrac12=2\pi^2n\).

This was tested on a model crystal with a cubic cell of edge \(2\pi\), 125 plane waves and 216 wavevectors. Its real potential components were \(-0.25\), \(-0.22\) and \(-0.19\) hartree at the three shortest reciprocal vectors, with cross components of at most 0.02 hartree. The computed integral was 0.9975 of the expected value. The shortfall comes from the basis: it is unchanged with 1000 wavevectors, and with 343 plane waves the ratio is 1.0000.

## Why the matrix element vanishes linearly

Suppose the crystal has an inversion centre and \(\mathbf k_0\) is equivalent to \(-\mathbf k_0\). The edge states then have parities \(\pi_c,\pi_v=\pm1\) under the inversion operator \(\Pi\). Since \(\Pi\mathbf p\Pi=-\mathbf p\),

\[
\langle c|\mathbf p|v\rangle=-\langle c|\Pi\mathbf p\Pi|v\rangle=-\pi_c\pi_v\langle c|\mathbf p|v\rangle .
\]

Equal parities make \(\pi_c\pi_v=1\), and the element must vanish.

Away from the edge, write \(\psi_{n\mathbf k}=e^{i\mathbf k\cdot\mathbf r}\phi_{n\mathbf k}\). The functions \(\phi_{n\mathbf k}\) are eigenstates of \(H+\mathbf k\cdot\mathbf p+k^2/2\). The exponential shifts \(\mathbf p\) to \(\mathbf p+\mathbf k\), but \(\mathbf k\langle\phi_{c\mathbf k}|\phi_{v\mathbf k}\rangle=0\), so \(\mathbf p_{cv}(\mathbf k)=\langle\phi_{c\mathbf k}|\mathbf p|\phi_{v\mathbf k}\rangle\). To first order,

\[
|\phi_{c\mathbf k}\rangle=|c\rangle+\sum_{n\ne c}|n\rangle\frac{\mathbf k\cdot\mathbf p_{nc}}{E_c-E_n},
\]

and similarly for \(v\). Inserting both corrections, and using \(p^j_{nc}{}^{*}=p^j_{cn}\) in the conduction state, gives

\[
w_j=\sum_i e_i\sum_n\left[\frac{p^j_{cn}p^i_{nv}}{E_c-E_n}+\frac{p^i_{cn}p^j_{nv}}{E_v-E_n}\right].
\]

All energies and elements here are taken at \(\mathbf k_0\). The intermediate states that contribute have parity opposite to both edges. Thus the forbidden transition borrows strength from allowed ones.

Inversion maps \(\mathbf k\) to \(-\mathbf k\). With phases chosen so that \(\Pi\phi_{n\mathbf k}=\pi_n\phi_{n,-\mathbf k}\), the same argument gives \(\mathbf p_{cv}(-\mathbf k)=-\mathbf p_{cv}(\mathbf k)\). The expansion has no quadratic term, and the relative correction to the linear amplitude is of order \(k^2\).

In the model crystal above, the lowest state and the next state of even parity at the zone centre gave \(|\mathbf p_{cv}|=1.4\times10^{-14}\), which is zero to rounding. This pair tests the matrix element only. It is not an absorption edge: three odd states with allowed transitions lie between the two, and the lower band has a minimum there. Along the direction \((0.6,0.48,0.64)\) at \(k=0.001\), the computed vector differed from the slope formula by \(1.2\times10^{-4}\) of its length. Doubling \(k\) multiplied this relative deviation by 4.00, as a \(k^2\) correction requires. The deviation reaches 9% at \(k=0.03\) and 28% at \(k=0.064\), where the squared element is about half its linear value, so the range of the linear law has to be checked for each material. Adding an inversion-breaking component \(0.05i\) hartree at the reciprocal vector \((0,0,2)\) raised the zone-centre element to 0.18.

## Evaluation of the spectrum

For a large crystal, \(V^{-1}\sum_{\mathbf k}\to\int d^3k/(2\pi)^3\). The constants combine as \(4\pi^2\cdot2/(8\pi^3)=1/\pi\):

\[
\varepsilon_2=\frac{1}{\pi\omega^2}\int d^3k\,|\mathbf w\cdot\mathbf k|^2\,\delta\!\Big(\sum_i\frac{k_i^2}{2\mu_i}-\Delta\Big).
\]

Near threshold the integrand is confined to small \(k\), so the integral may extend over all space. Set \(k_i=\sqrt{\mu_i}\,q_i\). The volume element becomes \(\sqrt{\mu_1\mu_2\mu_3}\,d^3q\), and the ellipsoid of constant energy becomes the sphere \(q^2=2\Delta\). On a sphere the angular average is \(\langle q_iq_j\rangle=q^2\delta_{ij}/3\), so

\[
\big\langle|\mathbf w\cdot\mathbf k|^2\big\rangle
=\sum_{ij}w_iw_j^*\sqrt{\mu_i\mu_j}\,\langle q_iq_j\rangle
=\frac{q^2}{3}\sum_i\mu_i|w_i|^2 .
\]

With \(d^3q\to4\pi q^2dq\), the remaining radial integral is

\[
\int_0^\infty q^4\,\delta(q^2/2-\Delta)\,dq=\int_0^\infty q^3\,\delta(s-\Delta)\,ds=(2\Delta)^{3/2},
\]

where \(s=q^2/2\) and \(ds=q\,dq\). Multiplication by \(4\pi/(3\pi\omega^2)=4/(3\omega^2)\) and the mass factors gives the boxed formula. One power of \(q\) comes from the joint density of states, and two come from the squared matrix element.

For isotropic \(\mu\), with \(k_\Delta=\sqrt{2\mu\Delta}\), the result is

\[
\varepsilon_2=\frac{4\mu|\mathbf w|^2k_\Delta^3}{3\omega^2}.
\]

Differentiating its logarithm gives the local exponent of \(\varepsilon_2\):

\[
\frac{d\ln\varepsilon_2}{d\ln\Delta}=\frac32-\frac{2\Delta}{\omega}.
\]

### Allowed transitions and mixed elements

A constant element \(p_0\) replaces the angular average by \(|p_0|^2\), and the radial integral becomes \(\int q^2\delta(q^2/2-\Delta)dq=(2\Delta)^{1/2}\). Therefore

\[
\varepsilon_2^{\rm allowed}=\frac{4}{\omega^2}\sqrt{\mu_1\mu_2\mu_3}\,|p_0|^2(2\Delta)^{1/2}.
\]

For the amplitude \(p_0+\mathbf w\cdot\mathbf k\), the interference term \(2\,\mathrm{Re}(p_0^*\mathbf w\cdot\mathbf k)\) is odd in \(\mathbf k\) and integrates to zero, so the two spectra add. For isotropic mass they are equal when \(|\mathbf w|^2k_\Delta^2/3=|p_0|^2\), or

\[
\Delta_\times=\frac{3|p_0|^2}{2\mu|\mathbf w|^2}.
\]

If broken inversion also produces a quadratic term in the amplitude, its interference with \(p_0\) contributes at order \(\Delta^{3/2}\) too. So does the leading nonparabolic correction to the allowed part. The simple sum omits both contributions.

A direct sum over a grid of \(200^3\) wavevectors tested both laws and their addition. The inputs were \(E_g=0.1\) hartree, masses 0.15, 0.3 and 0.6, \(\mathbf w=(0.7+0.2i,\,-0.4i,\,0.5-0.3i)\) and \(p_0=0.04+0.02i\). For \(\Delta\) from 0.004 to 0.020 hartree, the fitted exponents of \(\omega^2\varepsilon_2\) were 1.500 and 0.5005. The largest deviation from the formulas was 0.26% of the formula value.

### Warped bands and lower dimensions

The exponent does not need ellipsoidal bands. Let the interband energy above the gap be \(k^2f(\hat{\mathbf k})\) with \(f>0\), and let \(|\mathbf e\cdot\mathbf p_{cv}|^2=k^2g(\hat{\mathbf k})\). In \(d\) dimensions, substitute \(\mathbf k=\sqrt\Delta\,\boldsymbol\kappa\). The volume element contributes \(\Delta^{d/2}\), the squared element \(\Delta\), and the delta function \(\Delta^{-1}\). Hence \(\omega^2\varepsilon_2\propto\Delta^{d/2}\), which is again \(\Delta^{3/2}\) in three dimensions. Warping changes the prefactor. In a single two-dimensional subband pair with an element linear in the in-plane wavevector, the onset is linear.

## Absorption coefficient and gap extraction

The wavevector of light in the material is \((\omega/c)(n_r+i\kappa)\), and \(\varepsilon_2=2n_r\kappa\). Intensity is proportional to the squared field amplitude and decays at the rate

\[
\alpha=\frac{2\omega\kappa}{c}=\frac{\omega\varepsilon_2}{n_rc}.
\]

At constant \(n_r\), \(\alpha\omega\propto\omega^2\varepsilon_2\). For independent electrons, a plot of \((\alpha\omega)^{2/3}\) against \(\omega\) is then linear and meets zero at \(E_g\). Electron–hole attraction, treated below, moves this intercept. The plot suited to allowed transitions, \((\alpha\omega)^2\), would here follow \(\Delta^3\). Its tangent at \(\Delta\) meets the axis at \(\Delta-\Delta^3/(3\Delta^2)=2\Delta/3\) above the true gap.

## Worked example: indium oxide

In2O3 has a parity-forbidden lowest direct transition. The rough typical inputs are \(E_g=2.8\) eV, electron mass 0.2, hole mass 3 and \(n_r=2\). The slope \(|\mathbf w|=1\) is a chosen scale, and \(\varepsilon_2\) is proportional to its square. One isotropic band pair replaces several closely spaced valence bands. This is a simplification, because the derivation assumes a single nondegenerate valence band. The reduced mass is \(\mu=0.2\times3/3.2=0.1875\).

At \(\Delta=0.3\) eV the photon energy is 3.1 eV. Division by 27.211 eV per hartree gives \(\Delta=0.01102\) and \(\omega=0.1139\). Then \(k_\Delta=\sqrt{2(0.1875)(0.01102)}=0.0643\), or 1.215 nm\(^{-1}\), and

\[
\varepsilon_2=\frac{4(0.1875)(0.0643)^3}{3(0.1139)^2}\approx5.12\times10^{-3}.
\]

With \(\hbar c=197.33\) eV nm,

\[
\alpha=\frac{(3.1\ \text{eV})(5.12\times10^{-3})}{2(197.33\ \text{eV nm})}
\approx4.02\times10^{-5}\ \text{nm}^{-1}=402\ \text{cm}^{-1}.
\]

A 200 nm film absorbs \(1-e^{-\alpha d}\approx0.8\%\) in one pass, ignoring reflection.

Between 0.2 and 0.4 eV excess, \(\varepsilon_2\) grows by \(2^{3/2}(3.0/3.2)^2=2.49\), rather than 2.83. The local exponent at 0.3 eV is \(1.5-0.6/3.1=1.31\). The difference from 3/2 comes from the factor \(\omega^{-2}\). A straight-line fit of \((\alpha\omega)^2\) to the model spectrum from 0.2 to 0.5 eV excess gives a false gap of 3.02 eV, which is 0.22 eV too high. The tangent rule at the middle of that window predicts a similar error, 0.23 eV.

## Electron–hole attraction

The independent-particle law neglects the attraction between the excited electron and hole. Let their relative motion have the wavefunction \(\varphi(\mathbf r)\) and the potential \(-1/(\epsilon_s r)\), where \(\epsilon_s\) is a constant screening permittivity. The amplitude \(\mathbf w\cdot\mathbf k\), summed over the Fourier components of \(\varphi\), becomes \(-i\mathbf w\cdot\nabla\varphi(0)\). Only the p wave contributes. An s wave has a cusp at the origin, but its slope averages to zero over directions.

With \(\rho=k_\Delta r\), its radial function obeys

\[
u''=\left(\frac{2}{\rho^2}-\frac{2\eta}{\rho}-1\right)u,\qquad
\eta=\frac{\mu}{\epsilon_sk_\Delta}=\sqrt{\frac{R}{\Delta}},\qquad R=\frac{\mu}{2\epsilon_s^2}.
\]

The solution starting as \(\rho^2\) is \(u=\rho^2e^{-i\rho}M(2+i\eta,4,2i\rho)\), with \(M\) Kummer's function. The large-argument form of \(M\) gives two complex-conjugate waves and a total amplitude \(A=3e^{-\pi\eta/2}/|\Gamma(2+i\eta)|\). Without attraction \(A=3\). At fixed outgoing amplitude the squared gradient is therefore enhanced by

\[
S=\frac{9}{A^2}=e^{\pi\eta}(1+\eta^2)|\Gamma(1+i\eta)|^2
=\frac{2\pi\eta(1+\eta^2)}{1-e^{-2\pi\eta}},
\]

using \(|\Gamma(1+i\eta)|^2=\pi\eta/\sinh\pi\eta\). Numerical integration of the radial equation at \(\eta=0.3\) and 0.8 agreed with this formula within the required 0.2%.

For \(\Delta\gg R\), \(S\approx1+\pi\sqrt{R/\Delta}\), so the free-pair law is approached slowly. For \(\Delta\to0\), \(S\Delta^{3/2}\to2\pi R^{3/2}\): the continuum begins at a finite value. Bound p states lie below it, and their strength per unit energy approaches the same value at the series limit, so the full spectrum has no step at \(E_g\).

In the example at 0.3 eV excess, \(\epsilon_s=9\) gives \(R=0.031\) eV and \(S=2.6\), while \(\epsilon_s=4\) gives \(R=0.16\) eV and \(S=7.1\). The local exponents of \(\omega^2\varepsilon_2\) fall to 1.06 and 0.68. An exponent fitted to a measured edge therefore does not by itself identify the selection rule. Gap extraction changes too. Over 0.2 to 0.5 eV excess, a straight-line fit of \((\alpha\omega)^{2/3}\) meets zero 0.13 eV below the gap for \(\epsilon_s=9\) and 0.38 eV below it for \(\epsilon_s=4\), while the fit of \((\alpha\omega)^2\) lies 0.18 and 0.10 eV above it.

## Other limits of use

Each estimate below changes one feature of the example and holds the rest fixed, including \(\mathbf w\).

- **Nonparabolicity.** With \(E(1+aE)=k^2/2m_e\) for the conduction band and \(a=0.4\) eV\(^{-1}\), \(\varepsilon_2\) at 0.3 eV rises by a factor of 1.4. The \(k^2\) correction to the matrix element is not included. If the slope came entirely from mixing of the valence edge with one state 0.8 eV below it, and that state had an allowed element of 0.3 with the conduction edge, the squared element along \(\mathbf w\) would be about 12% below its linear value at \(k_\Delta\).
- **Band filling.** At zero temperature, \(10^{19}\) electrons per cm\(^3\) block transitions up to \(k_F\) and move the onset by \(k_F^2/2\mu=0.09\) eV. Gap narrowing is not included.
- **Broadening.** Convolving the spectrum \(\varepsilon_2(\omega)\) with an assumed Gaussian of standard deviation 0.05 eV at 300 K multiplies \(\varepsilon_2\) by 1.36 at 0.05 eV excess, but by 1.003 at 0.3 eV.
- **Residual allowed strength.** A constant trial element \(p_0=0.02\), a crude stand-in for the effect of disorder or phonons, dominates below \(\Delta_\times=0.087\) eV.
- **Deeper valence bands.** With an allowed onset at 3.6 eV and a trial element of 0.3, the allowed part at 3.7 eV is 7 times the forbidden part. This ratio uses the parabolic law at 0.9 eV excess, and with the nonparabolicity above it is about 3. In either case the formula describes a minor part of the spectrum.
- **Hole mass.** Halving it multiplies \(\varepsilon_2\) at 0.3 eV by 0.86.

In gate stacks, In2O3 can serve as a transistor channel beneath a high-k dielectric. Such channels can be only a few nanometres thick, so the 200 nm film represents an optical test sample. Between hard walls, the gap shift \(\pi^2/(2\mu d^2)\) is 0.08 eV for 5 nm and \(5\times10^{-5}\) eV for 200 nm. An amorphous channel also lacks the crystal symmetry that enforces the zero. Among the effects sized here for a crystalline film at 0.3 eV excess, electron–hole attraction is the largest: it raises the model's 402 cm\(^{-1}\) to about 1000 cm\(^{-1}\) for \(\epsilon_s=9\) and about 2900 cm\(^{-1}\) for \(\epsilon_s=4\). A pair with 0.3 eV of kinetic energy moves faster than the optical phonons, so the lattice screens it only in part. A Haken potential interpolating between 4 and 9, with phonon energies of 0.04 to 0.07 eV, gives \(S\approx4.4\) to 4.8. Free carriers act the other way: Thomas–Fermi screening by \(10^{19}\) electrons per cm\(^3\) lowers \(S\) from 2.6 to 1.9. With the slope chosen rather than calculated, these absorption values are estimates of scale, not predictions for a particular film. The table below lists the main computed values, but not every number quoted in the text.

## Table of computed values

```
TESTS
Even-even |p| at zone center: 1.385e-14 a.u.
Same with inversion broken: 0.1806 a.u.
Linear-law deviation, k=0.001 a.u.: 0.0001172
Deviation ratio on doubling k: 3.998
f-sum rule, computed/expected: 0.9975
k-sum exponent, linear element: 1.5
k-sum exponent, constant element: 0.5005
Largest relative error of k-sum: 0.002596
EXAMPLE In2O3 (rough inputs)
Gap: 2.8 eV
Electron mass: 0.2 m_e
Hole mass: 3 m_e
Reduced mass: 0.1875 m_e
Refractive index: 2
Chosen slope |w|: 1 a.u.
Excess 0.1 eV: eps2 1.126e-03, alpha 82.75 cm^-1
Excess 0.2 eV: eps2 2.976e-03, alpha 226.2 cm^-1
Excess 0.3 eV: eps2 5.121e-03, alpha 402.2 cm^-1
Excess 0.4 eV: eps2 7.399e-03, alpha 599.9 cm^-1
eps2 ratio, 0.4 eV to 0.2 eV: 2.486
Local eps2 exponent at 0.3 eV: 1.306
Film thickness: 200 nm
Absorbed fraction at 0.3 eV: 0.008012
False gap, squared plot 0.2-0.5 eV: 3.016 eV
NEGLECTED EFFECTS (at 0.3 eV unless stated)
Exciton Rydberg, screening 9: 0.03149 eV
  Coulomb enhancement: 2.587
  Exponent of w^2 eps2: 1.058
Exciton Rydberg, screening 4: 0.1594 eV
  Coulomb enhancement: 7.088
  Exponent of w^2 eps2: 0.6767
Nonparabolicity parameter: 0.4 1/eV
  eps2 factor: 1.4
Wavevector reached: 1.215 1/nm
Free-electron density: 1e+19 cm^-3
  Onset shift by band filling: 0.09027 eV
Thermal energy at 300 K: 0.02585 eV
Assumed Gaussian broadening at 300 K: 0.05 eV
  eps2 factor at 0.05 eV: 1.359
  eps2 factor at 0.30 eV: 1.003
Trial residual matrix element: 0.02 a.u.
  It dominates below excess: 0.08708 eV
Allowed onset, deeper bands: 3.6 eV
  Trial allowed matrix element: 0.3 a.u.
  Allowed/forbidden eps2 at 3.7 eV: 7.256
eps2 factor if hole mass halves: 0.8594
Confinement shift, 5 nm film: 0.08022 eV
Confinement shift, 200 nm film: 5.014e-05 eV
```
